# The largest stable explicit time step in real-time TDDFT

Before a real-time TDDFT run starts, someone must choose the grid spacing and the time step, and the two choices are not independent. Suppose a spectrum computed at a spacing of 0.40 bohr has to be checked at 0.30 bohr. The number of grid points rises by $(0.40/0.30)^3\approx2.4$. If the propagator is an explicit fixed-order scheme such as RK4, run close to its stability limit, the time step must also shrink, by $(0.40/0.30)^2\approx1.8$, or the wavefunctions blow up. For a fixed number of orbitals and a local stencil the run then costs about 4.2 times as much. These notes derive the $h^2$ law behind this estimate, its prefactor, and the first correction due to the potential.

## Setting and conventions

Atomic units are used: $\hbar=m_e=e=1$, energies in hartree (Ha), lengths in bohr. The atomic unit of time is 24.1888 as.

Each Kohn-Sham orbital obeys
$$i\,\frac{d\psi}{dt}=H\psi,\qquad H=T+V,$$
where $T$ is the discretized kinetic energy and $V$ the Kohn-Sham potential. In TDDFT $V$ depends on the density and hence on time. The analysis holds $H$ fixed, which is an approximation examined near the end. It also assumes that

- $H$ is Hermitian, so there is no absorbing potential;
- the grid is periodic with an even number of points along each axis, so that the wave alternating in sign from point to point fits on it;
- $V$ is local, with $V_{\min}\le V\le V_{\max}$ and bounds that do not grow as the grid is refined.

## What the time-stepping scheme tolerates

Expand $\psi$ in eigenvectors of $H$. The amplitude $a$ belonging to eigenvalue $\lambda$ obeys $\dot a=-i\lambda a$. The exact solution turns in the complex plane at constant modulus. A numerical step multiplies $a$ by a factor $R$ that depends on $x=\lambda\,dt$, and the step is stable if $|R|\le1$ for every eigenvalue.

Forward Euler has $R=1-ix$, so $|R|^2=1+x^2>1$ for any $x\neq0$. It has no stable step.

For the classical fourth-order Runge-Kutta method (RK4), put $z=-ix$. The four stages, each multiplied by $dt$, are $a$ times
$$z,\qquad z\left(1+\tfrac z2\right),\qquad z\left(1+\tfrac z2+\tfrac{z^2}4\right),\qquad z\left(1+z+\tfrac{z^2}2+\tfrac{z^3}4\right).$$
Adding them with weights $\tfrac16,\tfrac26,\tfrac26,\tfrac16$ gives
$$R=1+z+\frac{z^2}{2}+\frac{z^3}{6}+\frac{z^4}{24}
=\left(1-\frac{x^2}{2}+\frac{x^4}{24}\right)-i\left(x-\frac{x^3}{6}\right).$$
The squares of the real and imaginary parts are
$$1-x^2+\frac{x^4}{3}-\frac{x^6}{24}+\frac{x^8}{576}
\qquad\text{and}\qquad
x^2-\frac{x^4}{3}+\frac{x^6}{36}.$$
The terms in $x^2$ and $x^4$ cancel in the sum, which leaves
$$|R|^2=1-\frac{x^6}{72}+\frac{x^8}{576}=1+\frac{x^6}{576}\,(x^2-8).$$
Thus $|R|\le1$ when $x^2\le8$. With $\Lambda$ the largest $|\lambda|$,
$$dt_{\max}=\frac{2\sqrt2}{\Lambda}.\tag{1}$$

Other explicit schemes must be examined one by one. Second-order Runge-Kutta has $|R|^2=1+x^4/4>1$ for any $x\neq0$, so like forward Euler it has no stable step. Leapfrog has one, with a different constant. Its recursion, $a_{n+1}=a_{n-1}-2ix\,a_n$, has solutions $a_n=z^n$ (with a new meaning of $z$) where $z^2+2ixz-1=0$, so $z=-ix\pm\sqrt{1-x^2}$. For $|x|<1$ both roots have modulus $\sqrt{x^2+1-x^2}=1$. For $|x|>1$ one root has modulus $|x|+\sqrt{x^2-1}>1$. The leapfrog condition is therefore $\Lambda\,dt<1$. It needs one application of $H$ per step, against four for RK4.

## Leading order: the fastest wave on the grid

On a one-dimensional grid of spacing $h$, distinct waves $e^{iqx}$ have $|qh|\le\pi$. The shortest wave alternates in sign from point to point. Its kinetic energy depends on how the second derivative is approximated.

Let $\theta=qh$ and $s=\sin(\theta/2)$, so that $\theta^2=4\arcsin^2s$. To expand $f(s)=\arcsin^2 s$, start from $f'=2\arcsin s/\sqrt{1-s^2}$, which gives $(1-s^2)f'^2=4f$. Differentiating and dividing by $2f'$,
$$(1-s^2)f''-sf'=2.$$
Insert $f=\sum_{k\ge1}a_ks^{2k}$. The constant term gives $2a_1=2$. The coefficient of $s^{2k}$ gives
$$(2k+2)(2k+1)\,a_{k+1}=\left[2k(2k-1)+2k\right]a_k=4k^2a_k.$$
Hence $a_1=1$, $a_2=\tfrac13$, $a_3=\tfrac8{45}$, $a_4=\tfrac4{35}$, and all $a_k$ are positive.

A symmetric stencil with $m$ neighbours on each side, acting on a wave, replaces $\theta^2$ by a polynomial of degree $m$ in $\cos\theta=1-2s^2$, that is, of degree $m$ in $s^2$. Accuracy of order $2m$ requires this polynomial to agree with $\theta^2$ through the power $\theta^{2m}$. Since $s^2$ starts as $\theta^2/4$, this fixes every coefficient: the stencil keeps the first $m$ terms of the series. All terms are positive, so the maximum is at $s=1$, the alternating wave:
$$\kappa=4\sum_{k=1}^{m}a_k .$$
This gives $\kappa=4$ at second order, $16/3$ at fourth order and 6.5016 at eighth order. The value for a Fourier derivative is $\pi^2$, since it reproduces $\theta^2$ up to $\theta=\pi$.

On a cubic three-dimensional grid the kinetic energies of the three directions add, each contributing at most $\kappa/(2h^2)$:
$$T_{\max}=\frac{3\kappa}{2h^2}.$$
Neglecting $V$ for the moment, equation (1) becomes
$$dt_{\max}\approx\frac{4\sqrt2}{3\kappa}\,h^2.\tag{2}$$
Physically, the step must be short enough that the fastest wave the grid can hold is not amplified, even if the physical state hardly contains it. The phase of that wave need not be accurate. Halving $h$ doubles the largest wavenumber and quadruples its frequency.

## First correction: the potential

Write $\lambda_{\max}=T_{\max}+\Delta$. For any normalized $\psi$, $\langle H\rangle\le T_{\max}+V_{\max}$. Choosing for $\psi$ the alternating wave, which has the highest kinetic energy, gives $\lambda_{\max}\ge T_{\max}+V_{\min}$. Therefore
$$V_{\min}\le\Delta\le V_{\max}.\tag{3}$$
At the other end of the spectrum $T\ge0$ gives $\lambda_{\min}\ge V_{\min}$. If $T_{\max}\ge-2V_{\min}$, then $\lambda_{\max}\ge T_{\max}+V_{\min}\ge-V_{\min}\ge-\lambda_{\min}$, so the upper end sets the limit and $\Lambda=\lambda_{\max}$. With $C=3\kappa/2$,
$$dt_{\max}=\frac{2\sqrt2}{C/h^2+\Delta}
=\frac{2\sqrt2}{C}\,h^2\left[1-\frac{\Delta}{C}\,h^2+O(h^4)\right].\tag{4}$$
The correction is of relative size $\Delta/T_{\max}$ and vanishes as $h^2$. A positive $\Delta$ shortens the stable step and a negative one lengthens it. Adding a constant to $V$ adds the same constant to $\Delta$, so the zero of energy matters to the scheme although it has no physical effect.

For a finite stencil and a $V$ that is smooth on the scale of $h$, $\Delta$ can be found to leading order. Write the fastest eigenvector as the alternating wave times a smooth envelope $\varphi$. An envelope component of wavenumber $p$ along one axis has $q=\pi/h+p$, so
$$s^2=\cos^2\frac{ph}{2}\approx1-\frac{p^2h^2}{4},\qquad s^{2k}\approx1-\frac{k\,p^2h^2}{4}.$$
The kinetic energy along that axis is
$$\frac{1}{2h^2}\,4\sum_{k=1}^m a_ks^{2k}\approx\frac{\kappa}{2h^2}-\frac{\beta}{2}\,p^2,\qquad \beta=\sum_{k=1}^m k\,a_k .$$
The potential is diagonal on the grid, so the alternating sign passes through it. Summing the three axes and replacing $-p^2$ by $\nabla^2$,
$$\left(\frac{\beta}{2}\nabla^2+V\right)\varphi=\Delta\,\varphi,\tag{5}$$
where the largest eigenvalue is wanted. Equivalently, $-\Delta$ is the ground-state energy of a particle of mass $1/\beta$ in the inverted potential $-V$. The fastest mode is drawn to the regions where $V$ is high, at the price of bending its envelope. Equation (5) does not contain $h$, so at this order $\Delta$ is independent of $h$ for a given system and stencil, and (4) is a genuine expansion in $h^2$.

## Plane waves

In a plane-wave basis one keeps the waves with $|\mathbf k+\mathbf G|^2/2\le E_{\rm cut}$. The kinetic energy then never exceeds $E_{\rm cut}$, and
$$dt_{\max}\approx\frac{2\sqrt2}{E_{\rm cut}},\tag{6}$$
with a relative correction from the potential of order $|V|/E_{\rm cut}$. In a finite box the discrete kinetic energies add a second correction. Defining $G_{\max}=\sqrt{2E_{\rm cut}}$ and the equivalent spacing $h=\pi/G_{\max}$ gives $E_{\rm cut}=\pi^2/(2h^2)$ and $dt_{\max}\approx4\sqrt2\,h^2/\pi^2$. This is the same $h^2$ law. It is three times larger than (2) with $\kappa=\pi^2$, because the cutoff sphere omits the corners of the cube, where all three wavenumber components are large together.

The spacing to use here is not that of the FFT grid on which the density is built. That grid reaches about $2G_{\max}$ along each axis, so its corner waves have kinetic energy near $3(2G_{\max})^2/2=12E_{\rm cut}$. Using its spacing in (2) would make the step about twelve times too small. This holds provided that $V\psi$ is projected back onto the cutoff sphere each time $H$ is applied.

## Numbers for typical settings

Take RK4, an eighth-order stencil and $h=0.40$ bohr. Then
$$T_{\max}=\frac{3\times6.5016}{2\times0.40^2}=60.95\ \text{Ha},\qquad
dt_{\max}=\frac{2.8284}{60.95}=0.0464\ \text{a.u.}=1.12\ \text{as}.$$
For this stencil the rule is $dt_{\max}\approx7.0\,h^2$, in attoseconds with $h$ in bohr:

| $h$ (bohr) | $dt_{\max}$ (as) |
|---|---|
| 0.30 | 0.63 |
| 0.40 | 1.12 |
| 0.50 | 1.75 |

At $h=0.40$ bohr the second-order stencil would allow 1.82 as and the Fourier derivative 0.74 as. A more accurate derivative represents the short waves more faithfully, and so gives them their higher frequency. Leapfrog with the eighth-order stencil is limited to 0.40 as.

For plane waves the rule is $dt_{\max}\approx68.4/E_{\rm cut}$, in attoseconds with $E_{\rm cut}$ in hartree:

| $E_{\rm cut}$ (Ha) | $dt_{\max}$ (as) |
|---|---|
| 15 | 4.6 |
| 25 | 2.7 |
| 50 | 1.4 |

A working step at 90% of the limit is $0.9\times1.122=1.01$ as in the main case, or 9899 steps for 10 fs. As long as the upper end of the spectrum sets the limit, the margin covers any $\Delta$ with $T_{\max}/(T_{\max}+\Delta)\ge0.9$, that is, $\Delta\le T_{\max}/9\approx6.8$ Ha.

Stability does not by itself guarantee accuracy. Below the limit RK4 still loses norm: for small $x$, $|R|^2\approx1-x^6/72$. An occupied state with $|\varepsilon|=1$ Ha loses $7.4\times10^{-11}$ of its squared norm $\langle\psi|\psi\rangle$ per working step, and $9899\times7.4\times10^{-11}\approx7.3\times10^{-7}$ over 10 fs. For such a state it is stability, not norm loss, that restricts the step. Deep core states are less forgiving, since the loss per step grows as $\varepsilon^6$.

## How large the correction is in a model

The numerical check diagonalizes a three-dimensional grid Hamiltonian with an attractive well and a repulsive core. By (1), the shift follows from the two printed steps, one from the full $H$ and one from $T_{\max}$ alone. At $h=0.60$ bohr,
$$\Delta=68.42\left(\frac1{2.5417}-\frac1{2.5255}\right)\text{Ha}\approx-0.17\ \text{Ha}.$$
At $h=0.4286$ bohr the same arithmetic gives $-0.18$ Ha, and at 0.30 bohr $-0.17$ Ha. Within the rounding of the printed steps $\Delta$ is constant, as (5) predicts, although the program does not solve (5) itself. The relative change of the step falls from 0.6% at 0.60 bohr to 0.3% at 0.4286 bohr, close to the expected factor $(0.60/0.4286)^2\approx2$. Since $\Delta$ is negative, the bracket in (4) grows with $h$ and the apparent power of $h$ lies slightly above 2. The output gives 2.005.

The plane-wave model is less regular. The step from the full $H$ exceeds (6) by 4.2%, 2.5% and 2.2% at cutoffs of 5, 10 and 20 Ha, which is not a clean $1/E_{\rm cut}$ decay. In a finite box the kinetic energies are discrete, so the highest one included lies below $E_{\rm cut}$. In the 6 bohr box of the model they are $\pi^2/18$ Ha times $n_x^2+n_y^2+n_z^2$, and the largest values admitted at the three cutoffs are 9, 18 and 36, giving 4.935, 9.870 and 19.739 Ha. For these particular cutoffs the gap is thus the same 1.3% of $E_{\rm cut}$ each time, though at other cutoffs it differs. Subtracting these energies from $\Lambda=68.42/dt$ leaves shifts from the potential of about $-0.14$, $-0.11$ and $-0.17$ Ha.

## When the potential depends on the density

With $H$ fixed, the limit is sharp. Started from one particular random vector, the grid model run at 1.01 times its limit reaches $\|\psi\|\approx5\times10^4$ in 250 steps; the value reached depends on the starting vector. At 0.99 times the limit $\|\psi\|$ falls to 0.475, because the fast modes that fill a random vector are damped.

For a density-dependent $H$ the limit is an estimate, since $\Lambda$ moves with the potential. It was tested on a one-dimensional model of two electrons with Hartree and exact-exchange potentials, set in motion by a small momentum kick. At 0.97 times the fixed-$H$ limit the integral of $|\phi|^2$ ended at 1 within the tolerance of $10^{-4}$ after all 800 steps. At 1.03 times the limit the run failed at step 76, with a mean kinetic energy equal to 99% of the largest on the grid. The instability thus sits in the shortest waves, as the linear analysis says.

The estimate needs more care in three situations:

- If $\Delta$ is comparable with $T_{\max}$, as a coarse grid with a strongly repulsive core may produce, expansion (4) is not useful and $\Lambda$ should be computed from the full $H$. The same holds if a well is so deep that the lower end of the spectrum sets the limit.
- A laser term $\mathbf E\cdot\mathbf r$ belongs to $V$, and its extreme values grow with the size of the box.
- An absorbing potential makes the eigenvalues complex. The condition $|R|\le1$ must then be examined in the complex plane, and (1) no longer applies as it stands.

## Output of the numerical check

The listing of the program is left out; the values it computed are these.

```
atomic unit of time: 24.1888 as
RK4 limit of Lambda*dt, by bisection: 2.828427
leapfrog limit of Lambda*dt, by bisection: 1.0000
grid rule, 8th order: dt/h^2 = 7.015 as/bohr^2
plane-wave rule: dt*E_cut = 68.42 as*Ha
Stencils at h = 0.40 bohr: kappa, T_max (Ha), dt_max (as)
  2nd order: 4.0000, 37.50, 1.824
  4th order: 5.3333, 50.00, 1.368
  8th order: 6.5016, 60.95, 1.122
  Fourier: 9.8696, 92.53, 0.739
Grid, 8th order: h (bohr), T_max (Ha), dt_max (as)
  0.30, 108.36, 0.631
  0.40, 60.95, 1.122
  0.50, 39.01, 1.754
Plane waves: E_cut (Ha), h = pi/G_max (bohr), dt_max (as)
  15, 0.574, 4.561
  25, 0.444, 2.737
  50, 0.314, 1.368
Main case h = 0.40 bohr: dt_max = 0.04640 a.u.
  dt_max = 1.122 as
  leapfrog dt_max = 0.397 as
  working step (90%) = 1.010 as
  steps in 10 fs = 9899
  norm loss per step, |eps| = 1 Ha: 7.37e-11
  norm loss in 10 fs, |eps| = 1 Ha: 7.29e-07
3D grid model: h (bohr), dt from H (as), dt from T_max (as)
  0.6000, 2.5417, 2.5255
  0.4286, 1.2928, 1.2885
  0.3000, 0.6324, 0.6314
  0.2143, 0.3224, 0.3221
  fitted exponent of h, first to last: 2.0054
  norm after 250 steps at 0.99 limit: 0.475
  norm after 250 steps at 1.01 limit: 5.08e+04
Plane-wave model: E_cut (Ha), dt from H (as), dt from E_cut (as), FFT-grid T_max/E_cut
  5, 14.257, 13.683, 16.1
  10, 7.013, 6.842, 13.3
  20, 3.497, 3.421, 13.9
1D Kohn-Sham model: h = 0.40 bohr, fixed-H limit = 2.228 as
  dt/limit, steps run, integral of |phi|^2, mean T/T_max
  0.97, 800, 1, 0.0047
  1.03, 76, 1466.78, 0.9912
checks complete
```
